# The Borie–Sparks separation of order and size-effect scattering

## Conventions and the result

A binary alloy of atoms A and B, with fractions $c_A$ and $c_B$, occupies a face-centred cubic lattice of cube edge $a$. The sites lie at $(a/2)\mathbf n$, where $\mathbf n=(n_1,n_2,n_3)$ are integers with an even sum. The atom on site $\mathbf n$ is displaced by $a\mathbf u_{\mathbf n}$. Its scattering factor $f_{\mathbf n}$ is $f_A$ or $f_B$, possibly complex, and the contrast is $\Delta=f_B-f_A$. The scattering vector is $(2\pi/a)\mathbf h$. The labels $1,2,3$ and $x,y,z$ name the same cube axes, with unit vectors $\mathbf e_i$.

Take a periodic block of $L^3$ cubic cells and $N=4L^3$ sites, so that each $h_i$ is a multiple of $1/L$. The kinematic intensity per site, in electron units, is

$$I(\mathbf h)=\frac1N\Big\langle\Big|\sum_{\mathbf n}f_{\mathbf n}\,e^{i\pi\mathbf h\cdot\mathbf n}\,e^{2\pi i\mathbf h\cdot\mathbf u_{\mathbf n}}\Big|^2\Big\rangle .\tag{1}$$

The brackets average over configurations, each scattering as if frozen. At Bragg points the $h_i$ are integers, all even or all odd. We work at the other points, where $\sum_{\mathbf n}e^{i\pi\mathbf h\cdot\mathbf n}=0$. There are three premises.

1. **Symmetry.** The ensemble is unchanged by lattice translations and by the three mirrors that reverse one cube axis each.
2. **Constant factors.** $f_A$ and $f_B$ have the same values at all points compared.
3. **Second order.** Terms of third and higher order in the displacements are dropped.

We shall show that

$$I=I_{\rm SRO}+\sum_i h_iQ_i+\sum_i h_i^2R_i+\sum_{i<j}h_ih_jS_{ij},\tag{2}$$

where the ten coefficients, with $S_{ij}=S_{ji}$, are functions of period 2 and of definite parity in each $h_i$. The short-range-order term is $I_{\rm SRO}$, the $Q_i$ give the size-effect scattering, and $R_i$ and $S_{ij}$ are quadratic in the displacements. We shall also show that

$$I(h_1,h_2,h_3)-I(2-h_1,h_2,h_3)=2Q_x+4(h_1-1)R_x+2h_2S_{xy}+2h_3S_{xz},\tag{3}$$

with the functions on the right taken at $(h_1,h_2,h_3)$. Answer each question before reading on.

## First derivation: counting pairs in real space

### Step 1. Square first, then expand

Multiplying out (1) gives a double sum over sites. By translation invariance every choice of the first site contributes equally, which cancels $1/N$. Let $P^{pq}_{\mathbf n}$ be the probability that site $\mathbf 0$ holds species $p$ and site $\mathbf n$ holds species $q$. Let $\boldsymbol\delta=\mathbf u_{\mathbf n}-\mathbf u_{\mathbf 0}$, and let $\langle\ \rangle^{pq}_{\mathbf n}$ average over such pairs. Then

$$I=\sum_{\mathbf n}e^{i\pi\mathbf h\cdot\mathbf n}\sum_{p,q}f_p^*f_q\,P^{pq}_{\mathbf n}\,\big\langle e^{2\pi i\mathbf h\cdot\boldsymbol\delta}\big\rangle^{pq}_{\mathbf n}.\tag{4}$$

Premise 3 replaces the last exponential by

$$1+2\pi i\,\mathbf h\cdot\boldsymbol\delta-2\pi^2(\mathbf h\cdot\boldsymbol\delta)^2 .$$

For the lattice phase write $\gamma_i=\cos\pi h_in_i$ and $\sigma_i=\sin\pi h_in_i$, so that $e^{i\pi\mathbf h\cdot\mathbf n}=\prod_i(\gamma_i+i\sigma_i)$. In a sum over $\mathbf n$, a weight even in $n_i$ keeps $\gamma_i$ from this product, and a weight odd in $n_i$ keeps $i\sigma_i$.

### Step 2. The term without displacements

> **Predict.** At fixed composition and fixed $\mathbf n$, how many of the four probabilities $P^{pq}_{\mathbf n}$ are independent?

One is. The three mirrors together make an inversion, so $P^{pq}_{-\mathbf n}=P^{pq}_{\mathbf n}$. Reading a pair from its other end gives $P^{pq}_{-\mathbf n}=P^{qp}_{\mathbf n}$. Hence $P^{AB}=P^{BA}$. The sum rules $P^{AA}+P^{AB}=c_A$ and $P^{BB}+P^{BA}=c_B$ leave one number, the Warren–Cowley parameter $\alpha_{\mathbf n}$:

$$P^{AB}=c_Ac_B(1-\alpha_{\mathbf n}),\quad P^{AA}=c_A^2+c_Ac_B\alpha_{\mathbf n},\quad P^{BB}=c_B^2+c_Ac_B\alpha_{\mathbf n}.$$

Inserting these gives

$$\sum_{p,q}f_p^*f_qP^{pq}_{\mathbf n}=|c_Af_A+c_Bf_B|^2+c_Ac_B|\Delta|^2\alpha_{\mathbf n}.$$

The first term does not depend on $\mathbf n$, so its lattice sum vanishes away from Bragg points. The mirrors make $\alpha_{\mathbf n}$ even in each $n_i$, and therefore

$$I_{\rm SRO}=c_Ac_B|\Delta|^2\sum_{\mathbf n}\alpha_{\mathbf n}\gamma_1\gamma_2\gamma_3 .\tag{5}$$

### Step 3. The moments of the displacements

The other terms of (4) contain the weighted moments

$$X_i(\mathbf n)=\sum_{p,q}f_p^*f_qP^{pq}_{\mathbf n}\langle\delta_i\rangle^{pq}_{\mathbf n},\qquad Y_{ij}(\mathbf n)=\sum_{p,q}f_p^*f_qP^{pq}_{\mathbf n}\langle\delta_i\delta_j\rangle^{pq}_{\mathbf n}.$$

Reading a pair from its other end reverses $\mathbf n$ and $\boldsymbol\delta$ and exchanges the species. Inversion then restores $\mathbf n$ and $\boldsymbol\delta$. The AB and BA moments are thus equal, and $X_i$ and $Y_{ij}$ are real.

> **Predict.** What happens to $X_x$, $Y_{xx}$ and $Y_{xy}$ when $n_1$ changes sign? What happens when $n_2$ does?

The mirror that reverses $n_1$ reverses $\delta_x$ and preserves $\delta_y$, $\delta_z$ and the species. The other mirrors act likewise on their own axes. So $X_x$ is odd in $n_1$ and even in $n_2$ and $n_3$. The moment $Y_{xx}$ is even in all three, while $Y_{xy}$ is odd in $n_1$ and $n_2$ and even in $n_3$.

Now collect the coefficients of $h_1$, $h_1^2$ and $h_1h_2$, using the rule of Step 1:

$$Q_x=-2\pi\sum_{\mathbf n}X_x\,\sigma_1\gamma_2\gamma_3,\qquad R_x=-2\pi^2\sum_{\mathbf n}Y_{xx}\,\gamma_1\gamma_2\gamma_3,$$

$$S_{xy}=4\pi^2\sum_{\mathbf n}Y_{xy}\,\sigma_1\sigma_2\gamma_3 .\tag{6}$$

The sign of $Q_x$ comes from $2\pi i\cdot i$. In $S_{xy}$ the cross term of the square supplies a factor 2, and the two sines supply $i^2$. The remaining functions follow by permuting the axes, which establishes (2). Since the $n_i$ are integers and the scattering factors are constant, every function has period 2 in each $h_i$. The sines and cosines fix the parities:

| function | in $h_1$ | in $h_2$ | in $h_3$ |
|---|---|---|---|
| $I_{\rm SRO}$ and each $R_i$ | even | even | even |
| $Q_x$ | odd | even | even |
| $S_{xy}$ | odd | odd | even |

> **Predict.** Does the size-effect term survive when $f_A=f_B$?

It does not. Translation invariance makes the average of $\boldsymbol\delta$ over all pairs zero, so $\sum_{p,q}P^{pq}\langle\delta_i\rangle^{pq}=0$. Eliminating the unlike pairs with this relation gives

$$X_i=\mathrm{Re}(f_B\Delta^*)\,P^{BB}\langle\delta_i\rangle^{BB}-\mathrm{Re}(f_A\Delta^*)\,P^{AA}\langle\delta_i\rangle^{AA}.$$

Both $Q_i$ and $I_{\rm SRO}$ therefore vanish at zero contrast.

### Step 4. Reflect about $h_1=1$

> **Predict.** Which of the ten terms of (2) cancel between $h_1$ and $2-h_1$?

By periodicity, replacing $h_1$ by $2-h_1$ inside a coefficient function is the same as replacing it by $-h_1$. The six terms containing $I_{\rm SRO}$, $Q_y$, $Q_z$, $R_y$, $R_z$ and $S_{yz}$ are even in $h_1$ and have no prefactor $h_1$, so they cancel. The functions $Q_x$, $S_{xy}$ and $S_{xz}$ change sign, and $R_x$ does not. The difference is

$$[h_1+(2-h_1)]\,(Q_x+h_2S_{xy}+h_3S_{xz})+[h_1^2-(2-h_1)^2]\,R_x .$$

The square brackets equal $2$ and $4(h_1-1)$, which proves (3).

## Second derivation: symmetry of the scattered amplitude

This route starts again from (1) and introduces no pair probabilities.

### Step 1. Give the scattering vector two names

The vector $\mathbf h$ enters (1) once through the lattice and once through the displacements. Let the two vary independently:

$$\Psi(\mathbf k,\mathbf g)=\sum_{\mathbf n}f_{\mathbf n}\,e^{i\pi\mathbf k\cdot\mathbf n}\,e^{2\pi i\mathbf g\cdot\mathbf u_{\mathbf n}},\qquad J(\mathbf k,\mathbf g)=\frac{\langle|\Psi|^2\rangle}{N}.$$

The intensity is $I(\mathbf h)=J(\mathbf h,\mathbf h)$.

> **Predict.** Which argument of $J$ can be shifted by $2\mathbf e_i$ with no effect, whatever the displacements are?

The first can, because $e^{2\pi in_i}=1$:

$$J(\mathbf k+2\mathbf e_i,\mathbf g)=J(\mathbf k,\mathbf g).\tag{7}$$

### Step 2. Mirror a whole configuration

Let $M$ reverse the $x$ component of a vector. The mirror image of a configuration has, on site $M\mathbf n$, the atom that stood on $\mathbf n$, now displaced by $M\mathbf u_{\mathbf n}$. Scalar products are unchanged when both vectors are mirrored. The amplitude of the image at $(M\mathbf k,M\mathbf g)$ therefore equals that of the original at $(\mathbf k,\mathbf g)$. The two configurations are equally probable, so

$$J(M\mathbf k,M\mathbf g)=J(\mathbf k,\mathbf g).\tag{8}$$

> **Predict.** Use (7) and (8) to write $I(2-h_1,h_2,h_3)$ as a value of $J$ whose first argument is $\mathbf h$.

The point $(2-h_1,h_2,h_3)$ is $M(\mathbf h-2\mathbf e_1)$. Equation (8) removes $M$ from both arguments, and (7) removes the shift from the first:

$$I(2-h_1,h_2,h_3)=I(\mathbf h-2\mathbf e_1)=J(\mathbf h,\mathbf h-2\mathbf e_1).\tag{9}$$

No expansion has been made. The left side of (3) is thus a finite difference of $J$ in $\mathbf g$ at fixed $\mathbf k$, and any part of $J$ independent of $\mathbf g$ drops out of it.

### Step 3. Expand first, then square

Define three lattice Fourier transforms of one configuration:

$$\{F,\;U_i,\;V_{ij}\}=\sum_{\mathbf n}f_{\mathbf n}\,\{1,\;u_{\mathbf ni},\;u_{\mathbf ni}u_{\mathbf nj}\}\,e^{i\pi\mathbf k\cdot\mathbf n}.$$

To second order,

$$\Psi=F+2\pi i\sum_ig_iU_i-2\pi^2\sum_{i,j}g_ig_jV_{ij}.$$

> **Predict.** Is the squared modulus of the linear term the whole second-order intensity?

It is not, because the interference of $F$ with $V_{ij}$ has the same order. Keeping both contributions gives

$$J=I_{\rm SRO}(\mathbf k)+\sum_ig_iQ_i(\mathbf k)+\sum_ig_i^2R_i(\mathbf k)+\sum_{i<j}g_ig_jS_{ij}(\mathbf k),\tag{10}$$

with

$$I_{\rm SRO}=\frac{\langle|F|^2\rangle}{N},\qquad Q_i=-\frac{4\pi}{N}\,\mathrm{Im}\langle F^*U_i\rangle,$$

$$R_i=\frac{4\pi^2}{N}\,\mathrm{Re}\langle U_i^*U_i-F^*V_{ii}\rangle,\qquad S_{ij}=\frac{8\pi^2}{N}\,\mathrm{Re}\langle U_i^*U_j-F^*V_{ij}\rangle .$$

Setting $\mathbf g=\mathbf k=\mathbf h$ gives (2). Away from Bragg points the uniform part $f_A$ sums to zero in $F$, leaving $\Delta$ times the transform of the B-site occupation. So $I_{\rm SRO}$ is $|\Delta|^2$ times the power spectrum of the concentration waves, and $Q_i$ measures their correlation with the displacement waves $U_i$.

### Step 4. Compare powers of $\mathbf g$

Equations (7) and (8) hold for every $\mathbf g$, so they hold for each Taylor coefficient. By (7), every coefficient has period 2. By (8), a coefficient that multiplies an odd power of $g_1$ is odd in $k_1$, and the others are even. The other two mirrors give the same rule for the other axes, so all the parities are fixed.

Finally insert (10) into $J(\mathbf h,\mathbf h)-J(\mathbf h,\mathbf h-2\mathbf e_1)$. The coefficient functions are the same in both terms, and $g_1$ changes from $h_1$ to $h_1-2$. The result is

$$[h_1-(h_1-2)]\,(Q_x+h_2S_{xy}+h_3S_{xz})+[h_1^2-(h_1-2)^2]\,R_x ,$$

which by (9) is (3).

## Isolating every term

> **Predict.** Does applying the same reflection difference a second time isolate $R_x$?

It does not. The left side of (3) changes sign under $h_1\to2-h_1$, so reflecting and subtracting again doubles it. Use the translated form in (9), and define for any function $\phi$

$$D_i\phi(\mathbf h)=\phi(\mathbf h)-\phi(\mathbf h-2\mathbf e_i).$$

The left side of (3) is $D_1I$. Periodic functions pass through $D_i$ like constants, and each application lowers the degree of the polynomial prefactors. Applying $D_1$, $D_2$ or $D_3$ to (3) gives

$$R_x=\tfrac18D_1^2I,\qquad S_{xy}=\tfrac14D_2D_1I,\qquad S_{xz}=\tfrac14D_3D_1I.\tag{11}$$

With these known, (3) yields

$$Q_x=\tfrac12D_1I-2(h_1-1)R_x-h_2S_{xy}-h_3S_{xz}.\tag{12}$$

The other axes follow by permutation. Substituting the three $Q_i$ into (2) leaves

$$I_{\rm SRO}=I-\tfrac12\sum_ih_iD_iI+\sum_ih_i(h_i-2)R_i+\sum_{i<j}h_ih_jS_{ij}.\tag{13}$$

Ten intensities thus determine the ten functions at $\mathbf h$. They are taken at $\mathbf h$ itself, at the three points $\mathbf h-2\mathbf e_i$, at the three points $\mathbf h-4\mathbf e_i$, and at the three points $\mathbf h-2\mathbf e_i-2\mathbf e_j$ with $i<j$.

## Ni–Fe at three X-ray energies

### A model that can be summed without expansion

Let A be Ni and B be Fe, with real scattering factors. Place one Fe atom on a random site of the block. Let it move its twelve nearest neighbours outward by $\mathbf u_{\mathbf n}=\eta\mathbf n/2$, with $\mathbf n$ counted from the Fe atom, and let all other atoms stay on their sites. The sum of the lattice phases over those neighbours is

$$\Gamma(\mathbf h)=4(\cos\pi h_1\cos\pi h_2+\cos\pi h_2\cos\pi h_3+\cos\pi h_3\cos\pi h_1).$$

The perfect Ni lattice contributes no amplitude away from Bragg points, so the intensity per Fe atom is

$$NI=(\Delta+f_AW)^2,\qquad W=\Gamma\big((1+\eta)\mathbf h\big)-\Gamma(\mathbf h).\tag{14}$$

Write $\Gamma_i$ and $\Gamma_{ij}$ for derivatives with respect to the $h_i$. To second order, $W=\eta\sum_ih_i\Gamma_i+\tfrac12\eta^2\sum_{i,j}h_ih_j\Gamma_{ij}$. Squaring gives

$$NI_{\rm SRO}=\Delta^2,\qquad NQ_x=2\eta f_A\Delta\,\Gamma_1,$$

$$NR_x=\eta^2(f_A^2\Gamma_1^2+f_A\Delta\,\Gamma_{11}),\qquad NS_{xy}=2\eta^2(f_A^2\Gamma_1\Gamma_2+f_A\Delta\,\Gamma_{12}).\tag{15}$$

Take an assumed strain $\eta$ = 0.002. Represent three photon energies by assumed, angle-independent pairs $(f_A,f_B)$: (20, 16) at energy 1, (18, 18) at energy 2 and (16, 20) at energy 3. All the numbers below belong to this model. At $\mathbf h$ = (2.3, 1.8, 1.6), equation (14) gives $NI$ = 12.401, 0.185 and 19.209 at the three energies.

> **Predict.** Energies 1 and 3 have equal and opposite contrasts. Which function is the same at both, and which reverses its sign?

By (15), $I_{\rm SRO}$ is the same and $Q_x$ reverses. The table compares (15) with the values that (11)–(13) extract from ten unexpanded intensities (14).

| energy | source | $NI_{\rm SRO}$ | $NQ_x$ | $NR_x$ | $NS_{xy}$ |
|---|---|---|---|---|---|
| 1 | expansion | 16.000 | 3.637 | 0.215 | −0.229 |
| 1 | differences | 15.969 | 3.646 | 0.219 | −0.234 |
| 2 | expansion | 0 | 0 | 0.167 | −0.195 |
| 2 | differences | -0.026 | 0.007 | 0.170 | −0.199 |
| 3 | expansion | 16.000 | -2.910 | 0.126 | −0.164 |
| 3 | differences | 15.980 | -2.904 | 0.128 | −0.167 |

The discrepancies come from the orders dropped by premise 3. At energy 1 the error in $NI_{\rm SRO}$ is −0.0315. Halving $\eta$ divides it by 7.98, close to the factor 8 of a third-order remainder.

### Removing the premise of constant factors

Now let the real factors be known functions of $|\mathbf h|$ and of energy, in an alloy of any composition. By (5), the order term then carries different values of $\Delta^2$ at the two points of (3), and it no longer cancels.

> **Predict.** How can three energies supply functions to which (3) still applies?

Write the amplitude as $f_A\Phi+\Delta\,\Phi_B$, where $\Phi$ sums the phase factors of (1) over all atoms and $\Phi_B$ sums them over the Fe atoms. For $f_A\ne0$ and $r=\Delta/f_A$,

$$I/f_A^2=T_0+2rT_1+r^2T_2,$$

where $NT_0=\langle|\Phi|^2\rangle$, $NT_1=\mathrm{Re}\langle\Phi^*\Phi_B\rangle$ and $NT_2=\langle|\Phi_B|^2\rangle$ contain no scattering factors. Three energies at the same $\mathbf h$ give three linear equations with determinant $2(r_2-r_1)(r_3-r_1)(r_3-r_2)$. They have a unique solution when the three ratios differ.

Each $T$ is a fixed linear combination of the intensities for the constant factors $f_A=1$ and $r=0,\pm1$. It therefore obeys (2), (3) and (11)–(13). In the model, the three intensities above give $NT_0$ = 5.73 × 10⁻⁴, $NT_1$ = 0.0239 and $NT_2$ = 1, equal to $W^2$, $W$ and 1 as (14) requires.

## What each route assumes

**Both routes** use kinematic scattering, one average fcc lattice, points away from Bragg reflections, constant scattering factors and truncation at second order. Neither uses a force law or treats displacements as independent of the species. Static and thermal displacements enter the same $\mathbf u_{\mathbf n}$, so the differences do not distinguish them. Both routes imply $D_1^3I=0$, a necessary condition that a set of intensities must meet for (2) to describe it.

**The pair route** uses translation invariance to define $P^{pq}_{\mathbf n}$. It uses two species and inversion to reduce these probabilities to one $\alpha_{\mathbf n}$, and all three mirrors to reach the products of sines and cosines. It expands in the relative phase $2\pi\mathbf h\cdot\boldsymbol\delta$, and Taylor's theorem bounds the remainder of each pair's phase factor by $|2\pi\mathbf h\cdot\boldsymbol\delta|^3/6$. In return, (5) and (6) identify the Fourier coefficients of the separated functions with order parameters and displacement moments of individual neighbour pairs.

**The amplitude route** needs integer site coordinates for (7) and the single mirror $M$ for (9) and (3). The other two mirrors serve to fix the remaining parities. It needs neither translation invariance of the ensemble nor a restriction to two species to reach (2) and (3). Written with the $D_i$, the separation (11)–(13) follows from (7) and (10) without any mirror. The route expands in the single-atom phase $2\pi\mathbf h\cdot\mathbf u_{\mathbf n}$, but a displacement common to all atoms cancels in $|\Psi|^2$ order by order. Both routes thus produce the same second-order Taylor polynomial of (1), and with it the same ten functions.